Copper in plastically deformed germanium: what sets the Frank–Turnbull diffusivity?

The model

Copper enters a germanium crystal occupying x > 0 through its surface at x = 0. It sits either on interstitial sites (Cu_i, mobile, diffusivity D_i) or on lattice sites (Cu_s, taken as immobile). The two forms exchange through vacancies V, which have diffusivity D_V:

Cu_i + V ⇌ Cu_s

Let R be the net forward rate per volume and G the net rate per volume at which dislocations supply vacancies. Concentrations are C_i, C_s and C_V. A star marks the value in equilibrium with the copper source at the surface. The temperature is fixed, and D_i and D_V are constants. Then

(1) ∂C_i/∂t = D_i ∂²C_i/∂x² − R
(2) ∂C_s/∂t = R
(3) ∂C_V/∂t = D_V ∂²C_V/∂x² − R + G

The reaction is taken to be in local equilibrium, so mass action holds at every depth:

(4) C_i C_V / C_s = C_i* C_V* / C_s*

Plastic deformation has left dislocations in the crystal. Assume that they are dense enough to hold C_V = C_V* everywhere. The crystal starts free of copper, and the surface holds C_i = C_i*.

Stop and predict: with C_V fixed at C_V*, how does C_s depend on C_i?

Equation (4) makes them proportional: C_s = (C_s*/C_i*) C_i. Equation (3) reduces to G = R, so the dislocations supply one vacancy for each Cu_s formed.

A wrong attempt

WRONG FROM HERE TO THE END OF THIS SECTION.

"Interstitials carry all the copper, and Cu_s does not move. So Cu_s can be left out of the transport equation:

(W) ∂C_i/∂t = D_i ∂²C_i/∂x²

Its solution is C_i = C_i* erfc[x / (2√(D_i t))]. By mass action C_s has the same shape, C_s = C_s* erfc[x / (2√(D_i t))]. The effective diffusivity is therefore D_eff = D_i."

For numbers, take a model crystal with assumed values D_i = 4 × 10⁻⁵ cm²/s, C_i* = 10¹⁴ cm⁻³ and C_s* = 6 × 10¹⁵ cm⁻³, annealed for 600 s. Let x₁₀ be the depth at which C_s has dropped to one tenth of C_s*. Since erfc(z) = 1/10 at z = 1.16, the attempt gives

x₁₀ = 2z√(D_i t) = 3.60 mm. (Wrong answer.)

The symptom

Stop and predict: does the copper found in the crystal equal the copper that came through the surface?

Count both per unit area, using the wrong profiles. The integral of erfc(u) from 0 to ∞ is 1/√π, so the crystal contains

∫ (C_i + C_s) dx = 2 (C_i* + C_s*) √(D_i t/π).

Only Cu_i moves, so the flux entering at the surface is

−D_i ∂C_i/∂x at x = 0, which equals C_i* √(D_i/(πt)).

Integrated from time 0 to t, this gives an inflow of

2 C_i* √(D_i t/π).

The two disagree by the factor 1 + C_s*/C_i*. In the model crystal, 1.75 × 10¹³ atoms per cm² came in, yet 1.07 × 10¹⁵ atoms per cm² are present. The attempt has created copper.

The faulty line

Stop and predict: which line lost the balance?

It is (W). Compare it with (1): the term −R is missing. Cu_s does not carry copper, but it stores copper, and every atom stored there has been taken from the mobile population. Immobility removes the diffusion term from (2); it does not remove R from (1).

The mended derivation

Add (1) and (2), so that R cancels without being neglected:

∂(C_i + C_s)/∂t = D_i ∂²C_i/∂x²

Insert C_s = (C_s*/C_i*) C_i:

(1 + C_s*/C_i*) ∂C_i/∂t = D_i ∂²C_i/∂x²

Divide by the bracket:

∂C_i/∂t = D_eff ∂²C_i/∂x², with

D_eff = D_i C_i* / (C_i* + C_s*)   (vacancies at equilibrium)

All factors are constants, so the profile is again an erfc, now with the right width:

C_s = C_s* erfc[x / (2√(D_eff t))]

The fraction C_i*/(C_i* + C_s*) is the share of the copper that is interstitial, and it is the same at every depth. D_eff is D_i multiplied by this mobile share.

Repeat the balance. The inflow is now 2 D_i C_i* √(t/(π D_eff)), and the content is 2 (C_i* + C_s*) √(D_eff t/π). They are equal precisely because D_eff (C_i* + C_s*) = D_i C_i*. In the model crystal both are 1.37 × 10¹⁴ atoms per cm².

The size of the error

Stop and predict: if the diffusivity is too large by some factor, by what factor is the depth too large?

Depth goes as the square root of diffusivity at fixed time. For the model of deformed germanium:

Diffusivity: D_i = 4 × 10⁻⁵ cm²/s was used where D_eff = 6.56 × 10⁻⁷ cm²/s belongs. The factor is 1 + C_s*/C_i* = 61.0.

Depth x₁₀: 3.60 mm was found where 0.461 mm belongs. The factor is √(1 + C_s*/C_i*) = 7.81.

Concentration: at the correct x₁₀, where C_s is one tenth of C_s*, the wrong profile still gives 0.833 C_s*.

These numbers belong to the assumed parameters; the two factors hold for any C_i* and C_s* under the stated premises.

The other limit: vacancies from the surface

Now remove the dislocations, so that G = 0 and the surface is the sole vacancy source, holding C_V = C_V* there. Take the limit of very fast interstitial supply, in which C_i = C_i* at every fixed depth. The curvature of C_i then tends to zero while D_i ∂²C_i/∂x² stays finite and feeds R.

Stop and predict: which two equations should be added this time?

Add (2) and (3), because vacancies are now the scarce partner:

∂(C_V + C_s)/∂t = D_V ∂²C_V/∂x²

With C_i = C_i*, equation (4) gives C_s = (C_s*/C_V*) C_V. Hence C_V and C_s both obey a diffusion equation with

D_eff = D_V C_V* / (C_V* + C_s*)   (vacancies from the surface)

This is constant too, but the starting state needs care. The crystal initially holds vacancies at C_V*. When interstitials flood it, some of these vacancies turn into Cu_s one for one, so C_V + C_s = C_V* before any vacancy arrives from the surface. With (4), this leaves a uniform background

C_s⁰ = C_s* C_V* / (C_V* + C_s*),

and the erfc rises above it:

C_s = C_s⁰ + (C_s* − C_s⁰) erfc[x / (2√(D_eff t))]

Stop and predict: what would the same slip do here?

It would read D_eff as D_V, forgetting that an arriving vacancy can be stored as Cu_s. The diffusivity would be too large by the factor 1 + C_s*/C_V*, and the width 2√(D_eff t) by its square root.

In both limits, the test is the same: write the balance for the species that limits the supply, and include the part of it stored in Cu_s.